# Do hopping amplitudes alone fix the quantum metric of an SSH chain?: a program that tests the result

```python
"""Quantum metric of the SSH chain when sublattice B slides at fixed hoppings.

Result under test, for the lower band, averaged over the Brillouin zone:
    M(d) = [ (d - W a)^2 + a^2 s^2 / (2 (t^2 - s^2)) ] / 4
a: cell length; d: coordinate of B relative to A in the same cell;
v: hopping A-B inside the cell; w: hopping from B to A of the next cell;
t, s: larger and smaller of v, w; W = 0 if v > w, W = 1 if w > v.
Hartree atomic units. Site energies are +m on A and -m on B (m = 0 for SSH).
"""
import numpy as np
from scipy.optimize import minimize_scalar

a, v, w = 4.0, 0.10, 0.06
m_stagger = 0.05
k_grid = 2 * np.pi / a * np.arange(400) / 400


def bloch_matrix(k, d, v, w, m=0.0):
    """Each hopping carries the phase of its true bond vector."""
    k = np.atleast_1d(k)
    H = np.zeros((len(k), 2, 2), complex)
    H[:, 0, 1] = v * np.exp(1j * k * d) + w * np.exp(1j * k * (d - a))
    H[:, 1, 0] = H[:, 0, 1].conj()
    H[:, 0, 0], H[:, 1, 1] = m, -m
    return H


def projector(k, d, v, w, m=0.0):
    u = np.linalg.eigh(bloch_matrix(k, d, v, w, m))[1][:, :, 0]
    return u[:, :, None] * u[:, None, :].conj()


def metric_numeric(k, d, v, w, m=0.0, dk=1e-5):
    """g = Tr (dP/dk)^2 / 2 by central differences."""
    k = np.atleast_1d(k)
    dP = (projector(k + dk, d, v, w, m) - projector(k - dk, d, v, w, m)) / (2 * dk)
    return 0.5 * np.sum(np.abs(dP) ** 2, axis=(1, 2))


def average_numeric(d, v, w, m=0.0):
    return metric_numeric(k_grid, d, v, w, m).mean()


def phase_slope(k, v, w):
    c = np.cos(k * a)
    return -a * (w**2 + v * w * c) / (v**2 + w**2 + 2 * v * w * c)


def average_formula(d, v, w):
    t, s = max(v, w), min(v, w)
    W = 1 if w > v else 0
    return 0.25 * ((d - W * a) ** 2 + a**2 * s**2 / (2 * (t**2 - s**2)))


def interband_dipole_squared(k, d, v, w):
    """|<c|dH/dk|v>|^2 / gap^2 with the analytic derivative of H."""
    k = np.atleast_1d(k)
    E, U = np.linalg.eigh(bloch_matrix(k, d, v, w))
    D = np.zeros((len(k), 2, 2), complex)
    D[:, 0, 1] = (1j * d * v * np.exp(1j * k * d)
                  + 1j * (d - a) * w * np.exp(1j * k * (d - a)))
    D[:, 1, 0] = D[:, 0, 1].conj()
    element = np.einsum('ki,kij,kj->k', U[:, :, 1].conj(), D, U[:, :, 0])
    return np.abs(element) ** 2 / (E[:, 1] - E[:, 0]) ** 2


def occupied_states(cells, v, w, ring):
    H = np.zeros((2 * cells, 2 * cells))
    for n in range(cells):
        H[2 * n, 2 * n + 1] = H[2 * n + 1, 2 * n] = v
        if ring or n < cells - 1:
            j = (2 * n + 2) % (2 * cells)
            H[2 * n + 1, j] = H[j, 2 * n + 1] = w
    return np.linalg.eigh(H)[1][:, :cells]


def site_positions(cells, d):
    x = np.repeat(a * np.arange(cells), 2).astype(float)
    x[1::2] += d
    return x


def ring_average(P, d):
    cells = len(P) // 2
    x, L = site_positions(cells, d), a * cells
    total = 0.0
    for i in (0, 1):
        distance = (x - x[i] + L / 2) % L - L / 2
        total += 0.5 * np.sum(P[i] ** 2 * distance**2)
    return total


def position_fluctuation(C, d):
    """Variance of the total position in the filled-band Slater determinant."""
    x = site_positions(C.shape[1], d)
    xC = x[:, None] * C
    return np.sum(xC**2) - np.sum((C.T @ xC) ** 2)


slides = [0.0, 1.0, 2.0, 3.0, 4.0]
C_ring = occupied_states(100, v, w, True)
P_ring = C_ring @ C_ring.T
C_swap = occupied_states(100, w, v, True)
P_swap = C_swap @ C_swap.T

# Bands, local metric, zone average and real-space sum, both dimerizations
reference_bands = np.linalg.eigvalsh(bloch_matrix(k_grid, 0.0, v, w))
band_change = 0.0
for d in slides:
    bands = np.linalg.eigvalsh(bloch_matrix(k_grid, d, v, w))
    band_change = max(band_change, np.abs(bands - reference_bands).max())
    for p, q, P in ((v, w, P_ring), (w, v, P_swap)):
        g = metric_numeric(k_grid, d, p, q)
        assert np.allclose(g, (phase_slope(k_grid, p, q) + d) ** 2 / 4, atol=1e-5)
        assert np.allclose(g, interband_dipole_squared(k_grid, d, p, q), atol=1e-5)
        assert abs(g.mean() - average_formula(d, p, q)) < 1e-5
        assert abs(ring_average(P, d) - average_formula(d, p, q)) < 1e-8
assert band_change < 1e-13

# Winding and variance of the phase slope
slope = phase_slope(k_grid, v, w)
slope_swap = phase_slope(k_grid, w, v)
assert abs(slope.mean()) < 1e-10 and abs(slope_swap.mean() + a) < 1e-10
assert abs(slope.var() - a**2 * w**2 / (2 * (v**2 - w**2))) < 1e-10

# Weights of the A-B distances in the density matrix
n_signed = (np.arange(100) + 50) % 100 - 50
weights = 4 * P_ring[0, 1::2] ** 2
weights_swap = 4 * P_swap[0, 1::2] ** 2
assert abs(weights.sum() - 1) < 1e-10 and abs(n_signed @ weights) < 1e-8
assert abs(n_signed @ weights_swap + 1) < 1e-8
assert np.abs(P_ring[0, 2::2]).max() < 1e-12

# Position fluctuation per added cell, and the Wannier function of an open chain
d_mid = 2.0
C40, C80 = (occupied_states(n, v, w, False) for n in (40, 80))
fluctuation = {d: (position_fluctuation(C80, d) - position_fluctuation(C40, d)) / 40
               for d in (0.0, d_mid)}
spread, centre = {}, {}
for d in (0.0, d_mid):
    assert abs(fluctuation[d] - average_formula(d, v, w)) < 1e-6
    x = site_positions(80, d)
    values, vectors = np.linalg.eigh(C80.T @ (x[:, None] * C80))
    wannier = C80 @ vectors[:, 40]
    mean_x = x @ wannier**2
    spread[d] = (x - mean_x) ** 2 @ wannier**2
    centre[d] = mean_x - 40 * a
    assert abs(spread[d] - average_formula(d, v, w)) < 1e-5
    assert abs(centre[d] - d / 2) < 1e-5

# Location of the minimum, found without the formula
best = minimize_scalar(lambda d: average_numeric(d, v, w), bracket=(0.5, 1.5))
best_swap = minimize_scalar(lambda d: average_numeric(d, w, v), bracket=(0.5, 1.5))
assert abs(best.x) < 1e-4 and abs(best_swap.x - a) < 1e-4

# Relabelling the cell of one and the same chain
d_test = 1.0
true_1, true_2 = average_numeric(d_test, v, w), average_numeric(a - d_test, w, v)
origin_1, origin_2 = average_numeric(0.0, v, w), average_numeric(0.0, w, v)
assert abs(true_1 - true_2) < 1e-5
assert abs(origin_2 - origin_1 - a**2 / 4) < 1e-5

# Zone-centre zero of the metric
d_zero = a * w / (v + w)
g_zero = metric_numeric(0.0, d_zero, v, w)[0]
assert g_zero < 1e-8 and metric_numeric(0.0, d_zero + 0.5, v, w)[0] > 1e-2

# Unequal site energies move the minimum into the interior
S = m_stagger**2 + v**2 + w**2
R = np.sqrt(S**2 - 4 * v**2 * w**2)
d_stagger = a * (w**2 + (R - S) / 2) / (R - m_stagger**2)
best_m = minimize_scalar(lambda d: average_numeric(d, v, w, m_stagger),
                         bracket=(0.5, 1.5))
assert abs(best_m.x - d_stagger) < 1e-4 and 0.1 < best_m.x < a - 0.1
h_squared = v**2 + w**2 + 2 * v * w * np.cos(k_grid * a)
band_weight = h_squared / (h_squared + m_stagger**2)
assert abs(-(band_weight @ slope) / band_weight.sum() - d_stagger) < 1e-8

print(f"cell length a = {a:.2f} bohr")
print(f"hoppings v = {v:.3f}, w = {w:.3f} hartree")
gap = (reference_bands[:, 1] - reference_bands[:, 0]).min()
print(f"band gap = {gap:.4f} hartree")
print(f"lower band: bottom {reference_bands[:, 0].min():.4f}, "
      f"top {reference_bands[:, 0].max():.4f} hartree")
print(f"largest band change on sliding B = {band_change:.1e} hartree")
print(f"phase slope at k=0: {phase_slope(0.0, v, w):.4f} bohr")
print(f"phase slope at k=pi/a: {phase_slope(np.pi / a, v, w):.4f} bohr")
print(f"phase slope: zone mean {abs(slope.mean()):.4f} bohr, "
      f"variance {slope.var():.4f} bohr^2")
print("Sliding B, v > w: M = zone average, I = integral over k")
for d in slides:
    M = average_numeric(d, v, w)
    g0, g1 = metric_numeric(np.array([0.0, np.pi / a]), d, v, w)
    print(f"d = {d:.1f} bohr: M = {M:.4f} bohr^2, I = {2 * np.pi / a * M:.4f} bohr, "
          f"g(0) = {g0:.4f}, g(pi/a) = {g1:.4f} bohr^2")
print(f"M(d=2)/M(d=0) = {average_numeric(2.0, v, w) / average_numeric(0.0, v, w):.4f}")
print("Same M from the real-space ring:")
for d in slides:
    print(f"d = {d:.1f} bohr: ring M = {ring_average(P_ring, d):.4f} bohr^2")
print("Weights q_n of the distances d + n a (no unit):")
for n in (-2, -1, 0, 1, 2):
    print(f"n = {n:2d}: q_n = {weights[n % 100]:.5f}")
print(f"sum q_n = {weights.sum():.5f}, sum n q_n = {abs(n_signed @ weights):.5f}")
for d in (0.0, d_mid):
    print(f"d = {d:.1f} bohr: position fluctuation per cell = "
          f"{fluctuation[d]:.4f} bohr^2")
    print(f"d = {d:.1f} bohr: Wannier spread = {spread[d]:.4f} bohr^2, "
          f"centre = {abs(centre[d]):.4f} bohr")
print(f"minimum for v > w: d = {abs(best.x):.4f} bohr, M = {best.fun:.4f} bohr^2")
print(f"minimum, hoppings swapped: d = {best_swap.x:.4f} bohr, "
      f"M = {best_swap.fun:.4f} bohr^2")
print("One chain (d = 1 bohr), two choices of cell:")
print(f"true positions: M = {true_1:.4f} and {true_2:.4f} bohr^2")
print(f"both sites at cell origin: M = {origin_1:.4f} and {origin_2:.4f} bohr^2")
print(f"difference = {origin_2 - origin_1:.4f} bohr^2")
print(f"g(k=0) vanishes at d = {d_zero:.4f} bohr, "
      f"where M = {average_numeric(d_zero, v, w):.4f} bohr^2")
print(f"site energies +-{m_stagger:.3f} hartree: minimum at d = {best_m.x:.4f} bohr "
      f"(formula {d_stagger:.4f})")
print(f"  M there = {best_m.fun:.4f} bohr^2, "
      f"M at d=0: {average_numeric(0.0, v, w, m_stagger):.4f} bohr^2")
print("OK")
```

Running it gives:

```
cell length a = 4.00 bohr
hoppings v = 0.100, w = 0.060 hartree
band gap = 0.0800 hartree
lower band: bottom -0.1600, top -0.0400 hartree
largest band change on sliding B = 8.3e-17 hartree
phase slope at k=0: -1.5000 bohr
phase slope at k=pi/a: 6.0000 bohr
phase slope: zone mean 0.0000 bohr, variance 4.5000 bohr^2
Sliding B, v > w: M = zone average, I = integral over k
d = 0.0 bohr: M = 1.1250 bohr^2, I = 1.7671 bohr, g(0) = 0.5625, g(pi/a) = 9.0000 bohr^2
d = 1.0 bohr: M = 1.3750 bohr^2, I = 2.1598 bohr, g(0) = 0.0625, g(pi/a) = 12.2500 bohr^2
d = 2.0 bohr: M = 2.1250 bohr^2, I = 3.3379 bohr, g(0) = 0.0625, g(pi/a) = 16.0000 bohr^2
d = 3.0 bohr: M = 3.3750 bohr^2, I = 5.3014 bohr, g(0) = 0.5625, g(pi/a) = 20.2500 bohr^2
d = 4.0 bohr: M = 5.1250 bohr^2, I = 8.0503 bohr, g(0) = 1.5625, g(pi/a) = 25.0000 bohr^2
M(d=2)/M(d=0) = 1.8889
Same M from the real-space ring:
d = 0.0 bohr: ring M = 1.1250 bohr^2
d = 1.0 bohr: ring M = 1.3750 bohr^2
d = 2.0 bohr: ring M = 2.1250 bohr^2
d = 3.0 bohr: ring M = 3.3750 bohr^2
d = 4.0 bohr: ring M = 5.1250 bohr^2
Weights q_n of the distances d + n a (no unit):
n = -2: q_n = 0.00249
n = -1: q_n = 0.09971
n =  0: q_n = 0.81501
n =  1: q_n = 0.06546
n =  2: q_n = 0.01273
sum q_n = 1.00000, sum n q_n = 0.00000
d = 0.0 bohr: position fluctuation per cell = 1.1250 bohr^2
d = 0.0 bohr: Wannier spread = 1.1250 bohr^2, centre = 0.0000 bohr
d = 2.0 bohr: position fluctuation per cell = 2.1250 bohr^2
d = 2.0 bohr: Wannier spread = 2.1250 bohr^2, centre = 1.0000 bohr
minimum for v > w: d = 0.0000 bohr, M = 1.1250 bohr^2
minimum, hoppings swapped: d = 4.0000 bohr, M = 1.1250 bohr^2
One chain (d = 1 bohr), two choices of cell:
true positions: M = 1.3750 and 1.3750 bohr^2
both sites at cell origin: M = 1.1250 and 5.1250 bohr^2
difference = 4.0000 bohr^2
g(k=0) vanishes at d = 1.5000 bohr, where M = 1.6875 bohr^2
site energies +-0.050 hartree: minimum at d = 0.4454 bohr (formula 0.4454)
  M there = 0.8036 bohr^2, M at d=0: 0.8416 bohr^2
OK
```
